# Constrained-P energy and the electric equation of state

An insulating crystal can be held at fixed polarisation $P$, fixed field $\mathcal E$ or fixed displacement $D$. All three share the same stationary states, generated by one function $W(P)$, but differ in which of those states are stable. This page derives the equation of state $\mathcal E(D)$ and the stability limits, then applies them to a model memory layer of supertetragonal BiFeO$_3$.

## 1. Premises and conventions

- SI units are used. $P$, $\mathcal E$ and $D=\varepsilon_0\mathcal E+P$ are components along the polar axis $c$, positive upwards. Transverse components are zero.
- The crystal is a uniform single domain with a fixed cell of volume $\Omega$. It stays insulating along every path considered.
- $v=(v_1,v_2,\dots)$ denotes independent coordinates for the ions and the occupied cell-periodic orbitals. Rigid translations and mixings of occupied orbitals, which change neither energy nor polarisation, have been removed. Ionic displacements keep the transverse polarisation zero.
- $w(v)=E_{\rm KS}(v)/\Omega$ is the Kohn–Sham energy per volume without the macroscopic field energy, and $\mathcal P(v)$ is the polarisation. Both are smooth, and the gradient of $\mathcal P$ does not vanish at the states considered.
- The internal energy per volume, including the macroscopic field, is $w+\tfrac12\varepsilon_0\mathcal E^2$.
- The layer fills the gap between two ideal electrodes. The free charge per area on the electrodes equals $D$ up to a constant set by the interfaces.

"Stable" means a local minimum with respect to $v$ under the stated electrical condition. It refers to the uniform states and displacements admitted above.

## 2. The constrained energy and its multiplier

Define

$$W(P)=\min_{v:\ \mathcal P(v)=P} w(v),$$

where the minimum may be local. If several constrained minima exist at the same $P$, each smooth family of minima is a *sheet* with its own $W(P)$. The derivation applies to one sheet at a time.

To impose the constraint, make

$$L=w(v)-\lambda\,[\mathcal P(v)-P]$$

stationary. This gives

$$\frac{\partial w}{\partial v_i}=\lambda\frac{\partial\mathcal P}{\partial v_i}.\tag{1}$$

Let $v(P)$ be the resulting family of minima, assumed nondegenerate so that it is differentiable. By the chain rule and (1),

$$\frac{dW}{dP}=\sum_i\frac{\partial w}{\partial v_i}\frac{dv_i}{dP}
=\lambda\sum_i\frac{\partial\mathcal P}{\partial v_i}\frac{dv_i}{dP}=\lambda.$$

The last step follows from differentiating $\mathcal P(v(P))=P$. The multiplier is therefore the slope of $W$. Its identity as the electric field follows from the two electrical conditions below.

**Fixed displacement.** With the electrode charge fixed, the source does no work. The energy to minimise is

$$U(v;D)=w(v)+\frac{[D-\mathcal P(v)]^2}{2\varepsilon_0},\tag{2}$$

because $\varepsilon_0\mathcal E=D-\mathcal P$. Setting its derivatives to zero gives

$$\frac{\partial w}{\partial v_i}=\frac{D-\mathcal P}{\varepsilon_0}\frac{\partial\mathcal P}{\partial v_i}
=\mathcal E\frac{\partial\mathcal P}{\partial v_i}.$$

**Fixed field.** At fixed voltage and thickness, the source supplies work $\mathcal E\,dD$ per volume. The function to minimise is the internal energy minus $\mathcal E D$:

$$w+\tfrac12\varepsilon_0\mathcal E^2-\mathcal E(\varepsilon_0\mathcal E+\mathcal P)
=w-\mathcal E\mathcal P-\tfrac12\varepsilon_0\mathcal E^2.\tag{3}$$

The last term is constant, so stationarity again gives $\partial w/\partial v_i=\mathcal E\,\partial\mathcal P/\partial v_i$.

Both conditions coincide with (1) for $\lambda=\mathcal E$. Hence

$$\boxed{\mathcal E=\frac{dW}{dP}}\tag{4}$$

A calculation at fixed $P$ thus returns the field as an output.

## 3. The electric equation of state

Equation (4) gives the curve in parametric form, with $P$ as parameter:

$$\mathcal E=W'(P),\qquad D=P+\varepsilon_0W'(P).\tag{5}$$

Differentiate both expressions:

$$\frac{d\mathcal E}{dP}=W'',\qquad \frac{dD}{dP}=1+\varepsilon_0W''.$$

Their quotient, for $1+\varepsilon_0W''\ne0$, is

$$\boxed{\frac{d\mathcal E}{dD}=\frac{W''}{1+\varepsilon_0W''}=\frac{1}{\varepsilon_0+1/W''}}\tag{6}$$

The second form needs $W''\ne0$; at $W''=0$ the first form gives zero. The inverse slope is the differential permittivity,

$$\varepsilon=\frac{dD}{d\mathcal E}=\varepsilon_0+\frac1{W''}.$$

The energy obeys the matching work relation. On the curve, $U=W+\tfrac12\varepsilon_0\mathcal E^2$, so

$$dU=\mathcal E\,dP+\varepsilon_0\mathcal E\,d\mathcal E=\mathcal E\,dD.\tag{7}$$

## 4. Which states are stable?

Since the gradient of $\mathcal P$ is nonzero, $P$ itself can serve as one local coordinate. Call the others $q$, and write the energy density as $w(P,q)$. On a sheet, $w_q=0$ at $q=q^*(P)$, and the matrix $A=w_{qq}$ is positive definite. Let $b=w_{qP}$, a column vector.

Differentiating $w_q(P,q^*(P))=0$ gives $dq^*/dP=-A^{-1}b$. Because $W'(P)=w_P(P,q^*(P))$,

$$W''=w_{PP}-b^{T}A^{-1}b.\tag{8}$$

Now displace a stationary state by $(\delta P,\delta q)$. The field term in (3) is linear in $P$ and adds no curvature. The field term in (2) adds $1/\varepsilon_0$ to the $PP$ curvature. Both cases are covered by a number $\kappa$: $\kappa=0$ at fixed $\mathcal E$ and $\kappa=1/\varepsilon_0$ at fixed $D$. Twice the second-order energy change is

$$(w_{PP}+\kappa)\,\delta P^2+2\,\delta P\,b^T\delta q+\delta q^TA\,\delta q.$$

Completing the square and using (8) turns this into

$$(W''+\kappa)\,\delta P^2+(\delta q+A^{-1}b\,\delta P)^TA\,(\delta q+A^{-1}b\,\delta P).\tag{9}$$

The second term is never negative. If $W''+\kappa>0$, the whole expression is positive for every nonzero displacement. If $W''+\kappa<0$, the choice $\delta q=-A^{-1}b\,\delta P$ lowers the energy. Therefore:

| Curvature of $W$ | Permittivity $\varepsilon$ | Fixed $\mathcal E$ | Fixed $D$ |
|---|---|---|---|
| $W''>0$ | $\varepsilon>\varepsilon_0$ | stable | stable |
| $-1/\varepsilon_0<W''<0$ | $\varepsilon<0$ | unstable | stable |
| $W''<-1/\varepsilon_0$ | $0<\varepsilon<\varepsilon_0$ | unstable | unstable |

At the two borders, the second-order test alone does not decide. The last row shows that a positive permittivity does not by itself imply stability.

## 5. Double well and intrinsic coercive field

Take a sheet with minima at $\pm P_s$ and a barrier $W_b$ between them:

$$W=W_b(x^2-1)^2,\qquad x=P/P_s.\tag{10}$$

Two derivatives with respect to $P$ give

$$\mathcal E=\frac{4W_b}{P_s}(x^3-x),\qquad
W''=\frac{4W_b}{P_s^2}(3x^2-1).\tag{11}$$

**Fixed field.** Start in the upper well and lower $\mathcal E$ from zero. Since $dP/d\mathcal E=1/W''>0$, $P$ falls until $W''=0$ at $x=1/\sqrt3$. There the field is $-\mathcal E_c$, with

$$\mathcal E_c=\frac{8W_b}{3\sqrt3\,P_s}.\tag{12}$$

This is the intrinsic coercive field of the uniform model. At $\mathcal E=-\mathcal E_c$, the slope of the function minimised is

$$W'-\mathcal E=\frac{4W_b}{P_s}\left(x-\frac1{\sqrt3}\right)^2\left(x+\frac2{\sqrt3}\right).$$

It is positive between $x=-2/\sqrt3$ and $x=1/\sqrt3$. A descent in energy towards smaller $P$ therefore continues to $P=-2P_s/\sqrt3$, skipping the central part of the curve.

**Fixed displacement.** The lowest curvature occurs at $x=0$. Define

$$g=\frac{4\varepsilon_0W_b}{P_s^2},$$

so that $\varepsilon_0W''\ge-g$. If $g<1$, then $U$ is strictly convex in $P$ for every $D$, and $dD/dP>0$ throughout. Each $D$ then selects one $P$ on this sheet, and the entire central part with $|x|<1/\sqrt3$ can be followed. If $g>1$, states near $x=0$ are unstable at fixed $D$ as well.

Equation (7) supplies a check on a calculated curve. The field vanishes at $D=0$ and at $D=P_s$, so $U=W$ at both ends and

$$\int_0^{P_s}\mathcal E\,dD=-W_b.\tag{13}$$

## 6. Polarisation branches

A periodic calculation determines polarisation modulo a quantum. In a cell with square base $a^2$ and height $c$, relabelling the centre of one singly occupied orbital by one cell height changes the polarisation by $-ec/\Omega=-e/a^2$, where $e>0$ is the elementary charge. The physical state is unchanged. The quantum is

$$P_q=\frac{e}{a^2}.$$

Shifting $P$ and $D$ together by $nP_q$ leaves $D-P$, and hence $\mathcal E$ and $U$, unchanged. Shifting $P$ alone by one quantum would change the inferred field by $P_q/\varepsilon_0$ in magnitude.

The zero of $P$ also needs care. Equation (10) measures $P$ from a centrosymmetric reference. For the BiFeO$_3$ model, assume that this reference consists of ionic units with charges $+3e$ (Bi), $+3e$ (Fe) and $-2e$ (each O). Bi and one O lie at height 0; Fe and two O lie at height $c/2$. Their formal polarisation is

$$\frac{ec}{\Omega}\left[3\cdot\tfrac12-2\left(\tfrac12+\tfrac12\right)\right]=-\frac{P_q}{2},$$

which is equivalent to $+P_q/2$ modulo $P_q$. A raw value $F$, folded into $-P_q/2\le F<P_q/2$, is therefore related to $P$ by

$$P=F-\frac{P_q}{2}+mP_q,\tag{14}$$

with an integer $m$.

To find $m$, start from $P=0$ at $D=0$ and increase or decrease $D$ in steps. If $P$ changes by less than $P_q/2$ in a step, the candidate in (14) nearest to the previous $P$ is the correct one. For $g<1$, $dP/dD=1/(1+\varepsilon_0W'')\le1/(1-g)$, so this is guaranteed by

$$|\Delta D|<\frac{(1-g)P_q}{2}.\tag{15}$$

## 7. Numerical illustration: supertetragonal BiFeO$_3$ memory layer

The model uses equation (10) with these assumed parameters: $a=$ 0.37 nm, $c=$ 0.47 nm, $P_s=$ 1.5 C/m² and a barrier of 0.5 eV per cell. The spin pattern is assumed to repeat with the same cell. The results belong to this model.

**Scales.** Dividing the barrier by $\Omega=a^2c$ gives $W_b=$ 1.25 × 10⁹ J/m³. Then $g=$ 0.0196, which is below 1, so fixed $D$ reaches the whole curve. The coercive field is $\mathcal E_c=$ 1.28 V/nm. At fixed field, the upper state is lost at $P=$ 0.866 C/m², and the descent ends at −1.73 C/m².

**One state at fixed $D$.** Set $D=$ 0.3 C/m². Equations (5) and (11) give

$$x+g(x^3-x)=D/P_s.$$

The solution is $x_1=$ 0.204, or $P=$ 0.306 C/m². The field is $\mathcal E=(D-P)/\varepsilon_0=$ −0.649 V/nm, opposite to $D$.

**All states at that field.** Since $x_1$ solves $x^3-x=x_1^3-x_1$, factor it out:

$$(x-x_1)(x^2+x_1x+x_1^2-1)=0.$$

The other two solutions are

$$x=\frac{-x_1\pm\sqrt{4-3x_1^2}}{2}.$$

The relative permittivity follows from (6) and (11) as $\varepsilon/\varepsilon_0=1+1/[g(3x^2-1)]$. With $P_q=$ 1.17 C/m², the three states are:

| State | $P$ (C/m²) | $D$ (C/m²) | $\varepsilon/\varepsilon_0$ | Raw $F$ (C/m²) | $m$ |
|---|---|---|---|---|---|
| upper | 1.32 | 1.32 | 39.2 | −0.432 | 2 |
| central | 0.306 | 0.3 | −57.3 | −0.279 | 1 |
| lower | −1.63 | −1.64 | 21.1 | 0.126 | −1 |

The upper and lower states are stable at fixed field. The central state has negative permittivity: it is unstable at fixed field and stable at fixed displacement.

**Following the branch.** The step limit (15) is 0.574 C/m². One step from $D=0$ reaches the central state, two further equal steps reach the upper state, and three equal steps from $D=0$ reach the lower state. Combining $D$ with a $P$ from the neighbouring polarisation branch would shift the field by 132 V/nm, which is 103 times the coercive field.